# Barrier raised by a depleted p+ layer under a Schottky contact

## Question

I am stuck on an exercise about a metal on n-type silicon. Directly under the metal is a thin p+ layer of thickness \(a\) and acceptor density \(P\), fully depleted. I have to find where the potential maximum lies and show that the barrier for electrons rises by about \(q^2Pa^2/(2\epsilon)\).

If I take the slope of the band edge to be zero at \(x=a\) and integrate Poisson's equation back to the metal, I do get that expression. But the n-type silicon behind the layer is depleted too, so there must be a field at \(x=a\), and the slope there cannot be zero. Where is the maximum really? Is \(P\gg N\), with \(N\) the donor density, enough to justify the approximation? And how thick can the layer be before "fully depleted" stops being true?

## Answer

Your objection is right. The maximum, when the layer produces one, lies between the metal and \(x=a\), and the quoted expression is a limiting value. The donors' field supplies the correction, and \(P\gg N\) alone does not make it small.

### Setting up the band edge

Let silicon occupy \(x>0\), and let \(U(x)\) be the conduction-band edge measured from the metal Fermi level. It is an electron energy, so it is highest where the electrostatic potential is lowest: your "potential maximum" is a maximum of \(U\).

Take \(P\) as the net acceptor density in \(0<x<a\), and \(N\) as the donor density beyond. All dopants are ionized, and there are no mobile carriers up to a sharp depletion edge \(W>a\). With \(\epsilon\) the permittivity of silicon and \(K=q^2/\epsilon\), Poisson's equation reads

\[
U''=\begin{cases}-KP,&0<x<a,\\ +KN,&a<x<W.\end{cases}
\]

The signs follow from \(U=-q\psi+\text{const}\) and \(\psi''=-\rho/\epsilon\), which give \(U''=q\rho/\epsilon\). The charge density \(\rho\) is \(-qP\) in the layer and \(+qN\) behind it.

The field vanishes at the depletion edge, so \(U'(W)=0\). There is no charge sheet at \(a\), so \(U\) and \(U'\) are continuous there. Integrating from \(W\) towards the metal gives

\[
U'(x)=-KN(W-x),\qquad a<x<W,
\]

and, using this value at \(a\),

\[
U'(x)=KP(a-x)-KN(W-a),\qquad 0<x<a.
\]

At \(x=a\) the slope is \(-KN(W-a)\), the field you were missing.

### The maximum and its height

Setting the slope in the layer to zero gives

\[
P(a-x_m)=N(W-a),\qquad x_m=a-\frac NP(W-a).
\]

Acceptors between \(x_m\) and \(a\) balance the depleted donors. Acceptors between the metal and \(x_m\) are balanced by positive charge on the metal. Since \(U''=-KP<0\), the stationary point is a maximum.

Subtracting the zero-slope condition from the expression for \(U'\) leaves \(U'(x)=KP(x_m-x)\) in the layer. The rise above the contact value \(U(0)=\phi_0\) is therefore

\[
\Delta=\int_0^{x_m}KP(x_m-x)\,dx=\frac{KPx_m^2}{2}
=\frac{q^2}{2\epsilon P}\left[Pa-N(W-a)\right]^2 .
\]

Replacing \(x_m\) by \(a\) gives the exercise's expression,

\[
\Delta_0=\frac{KPa^2}{2}=\frac{q^2Pa^2}{2\epsilon}.
\]

Because \(W>a\) implies \(x_m<a\), this overestimates the rise within the model. To see by how much, we need \(W\).

### Eliminating the depletion edge

Let \(\zeta\) be the bulk band edge above the bulk Fermi level, and \(V\) the forward bias. The total drop is

\[
D=U(0)-U(W)=\phi_0-\zeta-qV.
\]

Integration by parts gives

\[
U(W)-U(0)=\big[xU'\big]_0^W-\int_0^W xU''\,dx .
\]

The bracket vanishes at both ends, so

\[
D=\int_0^W xU''\,dx=\frac K2\left[N(W^2-a^2)-Pa^2\right].
\]

Define \(r=N/P\) and \(d=D/\Delta_0\). Dividing by \(\Delta_0=KPa^2/2\),

\[
d=r\left(\frac{W^2}{a^2}-1\right)-1
\quad\Longrightarrow\quad
\frac Wa=\sqrt{1+\frac{1+d}{r}} .
\]

The assumption \(W>a\) thus means \(d>-1\). From \(x_m/a=1+r-rW/a\) we obtain

\[
\boxed{\frac{x_m}{a}=1+r-\sqrt{r(1+r+d)},\qquad
\Delta=\Delta_0\left(\frac{x_m}{a}\right)^2 .}
\]

### When the approximation holds

Take \(D\ge0\) and let \(s=\sqrt{r(1+d)}\) be small. Then \(r\le s^2\), so \(x_m/a=1-s+O(s^2)\), and squaring gives

\[
\frac{\Delta}{\Delta_0}=1-2\sqrt{r(1+d)}+O(s^2).
\]

The condition is \((N/P)(1+D/\Delta_0)\ll1\). A large \(P/N\) is not sufficient: a very thin layer has a small \(\Delta_0\), hence a large \(d\). The square root also makes the correction larger than \(N/P\) itself might suggest.

In the opposite limit the maximum disappears. Requiring \(x_m>0\) gives \((1+r)^2>r(1+r+d)\). Moving \(r(1+r)\) to the left leaves \(1+r>rd\), or

\[
D<\Delta_0\left(1+\frac PN\right).
\]

If this fails, the slope is nowhere positive in the layer. The acceptors then weaken the field at the metal, but the highest point remains \(U(0)=\phi_0\) and there is no rise.

### Numbers for a 10 nm layer

Take zero bias, 300 K and \(\phi_0=0.55\) eV, with \(a=10\) nm, \(P=4\times10^{18}\) cm\(^{-3}\) and \(N=10^{16}\) cm\(^{-3}\). Rough silicon values are a relative permittivity of 11.7, a gap of 1.12 eV, and effective densities of states \(N_c=2.8\times10^{19}\) and \(N_v=3.0\times10^{19}\) cm\(^{-3}\).

These give \(K=1.5466\) eV nm, and \(P=0.004\) nm\(^{-3}\). Thus

\[
\Delta_0=\tfrac12(1.5466)(0.004)(10)^2\ \text{eV}=0.309\ \text{eV}.
\]

With \(kT=0.02585\) eV, the bulk value is \(\zeta=kT\ln(N_c/N)=0.205\) eV. Hence \(D=0.345\) eV, \(d=1.115\) and \(r=0.0025\), and

\[
\frac Wa=\sqrt{1+\frac{2.115}{0.0025}}=29.1,
\qquad
\frac{x_m}{a}=1.0025-0.0025(29.1)=0.930 .
\]

The depletion edge is at 291 nm and the maximum at 9.30 nm. The rise is

\[
\Delta=0.309\times0.864\ \text{eV}=0.267\ \text{eV}
\quad(4.28\times10^{-20}\ \text{J}),
\]

so the barrier becomes \(\phi_m=\phi_0+\Delta=0.817\) eV. The rise is 13.6% below \(\Delta_0\), relative to \(\Delta_0\); the leading estimate \(2\sqrt{r(1+d)}\) gives 14.5%. At fixed bias and prefactor, the thermionic current is multiplied by \(e^{-\Delta/kT}=3.2\times10^{-5}\).

Thickness control matters. At the same \(P\), an 11 nm layer gives a rise of 0.326 eV, or 59 meV more, which lowers the thermionic current by about another factor of ten.

### The barrier moves with bias

The drop equation gives \(dD/dW=KNW\), while \(dx_m/dW=-N/P\). Therefore

\[
\frac{d\Delta}{dD}
=KPx_m\left(-\frac NP\right)\frac1{KNW}
=-\frac{x_m}{W}.
\]

The example gives \(-0.032\). A separate double integration of the charge, with \(D\) changed by \(\pm0.02\) eV, gives the same value to this accuracy.

Forward bias reduces \(D\), so \(\phi_m\) rises by \(x_m/W\) per unit of \(qV\). For forward thermionic current proportional to \(\exp[(qV-\phi_m)/kT]\), the ideality factor \(n\), defined by a local slope \(d\ln J/dV=q/(nkT)\), is

\[
n=\frac1{1-x_m/W}=1.033 .
\]

Under 5 V reverse bias the full formula gives \(\phi_m=0.742\) eV. This loss of 75 meV raises the thermionic emission from the metal by a factor of about 18 compared with the zero-bias barrier.

### When the layer stops being depleted

As the band edge rises, the valence band approaches the Fermi level. At zero bias and with Boltzmann statistics, the hole density at the maximum is

\[
p=N_v\exp\left[-\frac{E_g-\phi_m}{kT}\right]
=2.5\times10^{14}\ \text{cm}^{-3},
\]

far below \(P\). Full depletion is therefore consistent here.

Solving Poisson's equation with mobile electrons and holes tests this more directly. For the same inputs it gives a barrier of 0.8182 eV, against 0.8174 eV from the depletion formula. The difference comes from the soft edge of the bulk electron gas. There \(U''=KN[1-e^{-(U-\zeta)/kT}]\). Multiplying by \(U'\) and integrating from the bulk gives, several \(kT\) above \(\zeta\),

\[
\frac{U'^2}{2}=KN(U-\zeta-kT),
\]

where sharp depletion has no \(kT\). The effective drop is smaller by \(kT\), which raises the barrier by \((x_m/W)kT\approx0.8\) meV.

Now double the thickness to 20 nm, keeping the other inputs fixed. The depletion formula gives 1.66 eV, above the gap, whereas the solution with carriers gives 1.06 eV. Holes have filled part of the layer. This solution keeps every acceptor ionized; with an isolated acceptor level 0.045 eV above the valence band, some would be neutral and the barrier would be about 1.04 eV.

This ceiling can be derived. At an interior maximum in the layer \(U''\le0\), so the net charge there cannot be positive. Electrons are negligible at that height, so \(p\le P\), and

\[
\phi_m\le E_g-kT\ln\frac{N_v}{P}
=1.12-0.052\ \text{eV}=1.07\ \text{eV}.
\]

A thicker layer therefore does not keep raising the barrier as \(a^2\) once this value is approached. The number assumes the undoped gap. Once holes fill a layer doped to \(4\times10^{18}\) cm\(^{-3}\), empirical fits give a gap narrowing of roughly 50 meV; lowering the gap by 48 meV moves the 20 nm barrier from 1.06 to 1.01 eV. This doping is also near the metal–insulator transition of boron in silicon, so the isolated acceptor level is only a rough guide there.

This also limits the thickness. With the example's other inputs, reaching 1.07 eV needs \(\Delta=0.52\) eV, so \(x_m=\sqrt{2\Delta/(KP)}\approx13\) nm, and the boxed formula then gives \(a\approx14\) nm. Full depletion must have failed by that thickness. The failure is gradual: at 12 nm the depletion formula and the solution with carriers both give 0.94 eV, but at 13 nm they give 1.01 and 0.99 eV.

### What the model leaves out

**Image force.** An electron at distance \(x\) from the metal has image energy \(-K/(16\pi x)\). The maximum is now 9.3 nm deep, so the lowering is 3.3 meV. Without the layer, the band edge near the metal falls with slope \(F=\sqrt{2KND}\), and minimizing \(Fx+K/(16\pi x)\) gives a lowering of \(\sqrt{KF/(4\pi)}\), about 20 meV. The layer moves the maximum away from the metal and so removes most of this effect.

**Tunnelling and reflection.** I computed the wave transmission through \(U(x)\), without the image force, joining it to flat regions at energy \(\phi_0\) on both sides. Weighted by the Boltzmann factor, the current is 1.15 times the classical value for the rough silicon mass \(0.19m_e\), and 1.05 times for \(0.92m_e\). These factors are equivalent to lowering the barrier by 3.5 and 1.3 meV. The flat region replaces the real metal, so they indicate size and do not describe a particular contact. Even the sign depends on this choice: with the metal side placed 5 eV below the Fermi level, at the same mass, reflection at the step turns the factors into 0.95 and 0.73, equivalent to raising the barrier by about 1 and 8 meV.

**Random acceptor positions.** The layer is a set of discrete charges. With the metal as a perfect image plane, one acceptor at depth \(z\) and lateral distance \(\rho\) contributes at \(x_m\) the energy

\[
v=\frac K{4\pi}\left[
\frac1{\sqrt{\rho^2+(z-x_m)^2}}-
\frac1{\sqrt{\rho^2+(z+x_m)^2}}\right].
\]

For independent random positions the number of acceptors in each volume element has variance \(P\,d^3r\), so \(\sigma^2=P\int v^2\,d^3r\) over the layer. This gives \(\sigma=54\) meV; direct sampling of 6000 arrangements within a radius of 40 nm gives 55 meV.

Low spots carry more current. Averaging the Boltzmann factor over positions at the fixed plane \(x_m\) gives an equivalent lowering

\[
kT\,P\int\left(e^{-v/kT}-1+\frac v{kT}\right)d^3r
\le\frac{\sigma^2}{2kT}=57\ \text{meV},
\]

because \(e^{-y}-1+y\le y^2/2\) for \(y\ge0\). The bound is loose: evaluating the integral numerically gives 34 meV. Both numbers describe that classical average and are not a prediction of the device barrier.

**Ionization and high field.** For an acceptor level roughly 0.045 eV above the valence band, the neutral fraction at the maximum is \(2\times10^{-4}\). The field at the metal is 0.58 MV/cm, above the rough 0.3 MV/cm at which lightly doped silicon breaks down over long distances. Here, however, the energy change between the metal and the maximum is 24% of the gap, too little for a carrier to create an electron–hole pair there. This argument applies to the layer, not to the n-type region under large reverse bias.

**Temperature.** At 400 K, with \(\phi_0\) and the gap held fixed, the barrier is 0.820 eV. The height hardly changes, but the larger \(kT\) weakens the current reduction to about \(4\times10^{-4}\).

### Comparison with a real contact

Many metals on n-type silicon have barriers of roughly 0.5 to 0.9 eV. The example's 0.55 eV is near the low end of that range, where a rectifier can gain from a higher barrier. The chosen dopings are in the regime of a shallow surface implant. The uniform layer with a sharp end is an idealization, since implantation and annealing leave a graded profile. For a net acceptor profile \(A(x)\), the same integration by parts up to the maximum gives

\[
\Delta=K\int_0^{x_m}xA(x)\,dx .
\]

When the donor correction is small, the rise is approximately \(K\) times the acceptor dose per area times its mean depth. A long tail makes that correction larger: an exponential profile with the example's dose and a mean depth of 5 nm gives a rise of 0.229 eV, against 0.267 eV for the uniform layer and 0.309 eV from this estimate. At the example's fixed dose \(Pa=0.04\) nm\(^{-2}\), moving the mean depth by 1 nm changes the rise by about 0.06 eV in this estimate, and by about 0.05 eV for a uniform layer once the donor correction is included. That is comparable to the random-acceptor bound and much larger than the image-force and tunnelling shifts. Processing can also change \(\phi_0\) itself, which this calculation takes as given.

So your zero-slope calculation is the limit in which the donors' field at \(x=a\) is negligible compared with the field the acceptors can produce. The remaining figures are in the numerical output below.

## Computed results

```
relative permittivity (rough): 11.7
gap (rough): 1.12 eV
Nc, Nv (rough): 2.8e+19, 3.0e+19 cm^-3
acceptor depth (rough): 0.045 eV
masses (rough): 0.19, 0.92 m_e
temperature: 300 K; kT: 0.02585 eV
contact barrier phi_0: 0.550 eV
layer thickness a: 10.0 nm
acceptors P: 4.0e+18 cm^-3
donors N: 1.0e+16 cm^-3
K = q^2/epsilon: 1.5466 eV nm
bulk band edge zeta: 0.2052 eV
total drop D: 0.3448 eV
N/P: 0.00250; D/Delta0: 1.1147
simple rise Delta0: 0.3093 eV
depletion edge W: 291.0 nm
maximum x_m: 9.297 nm
full rise: 0.2674 eV = 4.284e-20 J
raised barrier phi_m: 0.8174 eV
full rise / Delta0: 0.8644
leading relative error estimate: 0.1454
thermionic current factor: 3.22e-05
critical thickness: 0.527 nm
x_m/W: 0.0319; numerical -d(rise)/dD: 0.0320
ideality factor: 1.0330
barrier at 5 V reverse: 0.7424 eV
rise for a = 11 nm: 0.3259 eV
barrier with free carriers: 0.8182 eV
hole density at maximum: 2.47e+14 cm^-3
neutral acceptor fraction: 1.88e-04
20 nm layer, formula: 1.657 eV
20 nm layer, carriers: 1.060 eV
image lowering with layer: 3.30 meV
image lowering, bare contact: 19.97 meV
mass 0.19: wave current factor 1.146
mass 0.19: equivalent barrier shift -3.53 meV
mass 0.92: wave current factor 1.051
mass 0.92: equivalent barrier shift -1.27 meV
random-acceptor rms energy: 54.4 meV
same, sampled: 55.1 meV
Gaussian lowering sigma^2/2kT: 57.2 meV
field at metal: 0.575 MV/cm
field at x = a: 0.0435 MV/cm
rise / gap: 0.239
bulk degeneracy measure N/Nc: 3.57e-04
barrier at 400 K, phi_0 fixed: 0.8201 eV
```
